\section*{Half-Power Bandwidth of a 30 dB Amplifier with a Lorentzian Gain Line}

\section*{Problem}

A weak signal of fixed frequency passes once through an optical amplifier with no end reflections. The signal takes negligible power from the pump, so the gain is unsaturated. The material's power gain coefficient is a Lorentzian function of frequency, and its full width at half maximum, $\Delta\nu$, is called the material linewidth. At line centre the output power is 30 dB above the input power. The half-power bandwidth $B$ is the full width between the two frequencies at which the power gain is half its peak value.

\begin{enumerate}
\item[(a)] Show how exponential damping of the material response leads to a Lorentzian line, and identify its full width.
\item[(b)] Derive $B/\Delta\nu$ for a peak power gain $G_0$, state when $B$ exists, and show that 30 dB gives about one third.
\item[(c)] Examine high and low gain. Find when the amplifier is narrower than its material line, and what changes if the line is not Lorentzian.
\item[(d)] A Brillouin amplifier in silica fibre has a linewidth of 30 MHz, a gain coefficient of $2.0\times10^{-11}$ m/W, a mode area of $80\ \mu\mathrm{m}^2$, a length of 2.0 km and a loss of 0.20 dB/km. The pump wavelength is 1550 nm. Find the pump power for 30 dB gain and the bandwidth. Estimate the effects of fibre loss, pump depletion, uneven temperature and thermal noise.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The material line}

Let $\delta$ be the signal frequency minus the frequency of the line centre, both in cycles per second. Suppose that the material oscillation, once excited, decays in amplitude as $e^{-\pi\Delta\nu\,t}$. Its energy then decays as $e^{-2\pi\Delta\nu\,t}$.

A steady drive detuned by $\delta$ slips in phase by $2\pi\delta t$ relative to an oscillation excited a time $t$ earlier. The part of the response that exchanges power with the drive is therefore proportional to
\begin{equation}
\int_0^\infty e^{-\pi\Delta\nu\,t}\cos(2\pi\delta t)\,dt .
\end{equation}
Define $\tau=\pi\Delta\nu\,t$ and
\begin{equation}
x=\frac{2\delta}{\Delta\nu}.
\end{equation}
Then $2\pi\delta t=x\tau$. Apart from the constant factor $1/(\pi\Delta\nu)$, the integral is
\begin{align}
\int_0^\infty e^{-\tau}\cos(x\tau)\,d\tau
&=\operatorname{Re}\int_0^\infty e^{-(1-ix)\tau}\,d\tau
=\operatorname{Re}\frac{1}{1-ix}\nonumber\\
&=\operatorname{Re}\frac{1+ix}{1+x^2}
=\frac{1}{1+x^2}.
\end{align}
This is the Lorentzian shape. It equals one half at $x=\pm1$, that is, at $\delta=\pm\Delta\nu/2$. These points are $\Delta\nu$ apart, so $\Delta\nu$ is the full width at half maximum.

\subsection*{(b) From gain coefficient to bandwidth}

Let $s$ be the distance travelled by the signal and $P$ its power. The gain coefficient $g$ is the fractional power increase per unit length:
\begin{equation}
\frac{dP}{ds}=g(s,\delta)P,\qquad
g(s,\delta)=\frac{g_0(s)}{1+x^2}.
\end{equation}
The peak coefficient $g_0$ may vary along the amplifier, provided that the line centre and linewidth do not. Dividing by $P$ and integrating over the length $L$ gives
\begin{equation}
\ln\frac{P(L)}{P(0)}=\frac{1}{1+x^2}\int_0^L g_0(s)\,ds .
\end{equation}
At $x=0$ the left side is $\ln G_0$, so the integral equals $\ln G_0$. At any detuning the power gain is thus
\begin{equation}
G(\delta)=\exp\left(\frac{\ln G_0}{1+x^2}\right).
\label{gain}
\end{equation}
The Lorentzian stands in the exponent. The gain curve itself is not Lorentzian, and its width depends on $G_0$.

The half-power condition is $G=G_0/2$. Taking logarithms,
\begin{equation}
\frac{\ln G_0}{1+x^2}=\ln G_0-\ln2 .
\label{half}
\end{equation}
The left side is positive at finite detuning, so a solution requires $\ln G_0>\ln2$, or $G_0>2$. Under that condition,
\begin{align}
1+x^2&=\frac{\ln G_0}{\ln G_0-\ln2},\\
x^2&=\frac{\ln G_0-(\ln G_0-\ln2)}{\ln G_0-\ln2}
=\frac{\ln2}{\ln G_0-\ln2}.
\end{align}
Let $x_h$ be the positive root. The half-power frequencies lie at $\delta=\pm x_h\Delta\nu/2$, and their separation is $B=x_h\Delta\nu$. Hence
\begin{equation}
\boxed{\frac{B}{\Delta\nu}=\sqrt{\frac{\ln2}{\ln G_0-\ln2}}\,,\qquad G_0>2.}
\label{result}
\end{equation}

A gain of 30 dB means $G_0=10^{30/10}=1000$, for which $\ln G_0=6.9078$. With $\ln2=0.6931$,
\begin{equation}
\frac{B}{\Delta\nu}
=\sqrt{\frac{0.6931}{6.9078-0.6931}}
=\sqrt{\frac{0.6931}{6.2146}}
=0.334 .
\end{equation}
The amplifier's bandwidth is about one third of the material linewidth.

The same calculation in decibels shows where the third comes from. Decibels are proportional to the logarithm of the gain, so the gain in decibels is itself Lorentzian: $30/(1+x^2)$. If half power is rounded to a drop of 3 dB, then
\begin{equation}
\frac{30}{1+x^2}=27,\qquad x^2=\frac{30}{27}-1=\frac19,\qquad x=\frac13 .
\end{equation}
Half power is more precisely a drop of 3.0103 dB, which changes $1/3$ to 0.334.

Halving the gain coefficient is a different condition from halving the output. At $x=1$ the exponent is halved and the gain is $\sqrt{G_0}=31.6$, or 15 dB. That is far below the half-power gain of 500. The output reaches half power when the exponent has fallen by the fraction
\begin{equation}
\frac{\ln2}{\ln G_0}=\frac{0.6931}{6.9078}=0.100 .
\end{equation}
A tenth is lost close to the top of the line, well inside its half-maximum points. The material line has not narrowed; exponential amplification has magnified its small variation near the centre.

\subsection*{(c) Other gains and other line shapes}

With the linewidth held fixed, equation (\ref{result}) gives these values:
\begin{center}
\begin{tabular}{cc}
Peak gain (dB) & $B/\Delta\nu$\\
10 & 0.656\\
20 & 0.421\\
30 & 0.334\\
40 & 0.285
\end{tabular}
\end{center}

At high gain, $\ln G_0\gg\ln2$, the half-power points have $x^2\ll1$. There $1/(1+x^2)\simeq1-x^2$, and equation (\ref{gain}) becomes
\begin{equation}
G\simeq G_0e^{-x^2\ln G_0}.
\end{equation}
The top of the gain curve is approximately Gaussian. Setting the exponential to one half gives
\begin{equation}
\frac{B}{\Delta\nu}\simeq\sqrt{\frac{\ln2}{\ln G_0}} .
\end{equation}
At 30 dB this is 0.317, about 5\% below the full result. The narrowing is slow because the bandwidth falls as the inverse square root of the gain in decibels.

At low gain the behaviour reverses. The bandwidth equals the linewidth when
\begin{equation}
\ln2=\ln G_0-\ln2,\qquad \ln G_0=2\ln2,\qquad G_0=4 .
\end{equation}
The amplifier is narrower than its material line for $G_0>4$, but wider for $2<G_0<4$. As $G_0$ approaches 2 from above, $B$ grows without limit. The reason is that a signal far from the line still passes with gain 1. If $G_0=2$, half the peak gain is approached only at infinite detuning; if $1<G_0<2$, it is never approached.

For a weak amplifier, a more useful measure is the width over which the \emph{added} power, proportional to $G-1$, exceeds half its peak. Its edges satisfy
\begin{equation}
G-1=\frac{G_0-1}{2},\qquad G=\frac{G_0+1}{2}.
\end{equation}
Using equation (\ref{gain}),
\begin{equation}
x^2=\frac{\ln G_0}{\ln[(G_0+1)/2]}-1 .
\end{equation}
Put $G_0=1+\epsilon$ with $\epsilon\ll1$. The numerator is approximately $\epsilon$ and the denominator $\ln(1+\epsilon/2)\simeq\epsilon/2$, so $x^2\to2-1=1$. The added-power bandwidth therefore tends to the material linewidth. At $G_0=1000$ the two definitions ask for gains of 500 and 500.5, and the choice hardly matters.

For another line shape, write the gain exponent as $f(\delta)\ln G_0$, with $f=1$ at the peak. Half power then requires
\begin{equation}
f=1-\frac{\ln2}{\ln G_0},
\end{equation}
which is 0.900 at 30 dB. The amplifier's bandwidth is the full width of the material line at 90\% of its peak. For a Gaussian line of the same full width at half maximum, $f=e^{-x^2\ln2}$, so
\begin{equation}
x=\sqrt{\frac{-\ln(1-0.1003)}{\ln2}}
=\sqrt{\frac{0.1057}{0.6931}}=0.39 .
\end{equation}
The factor one third thus belongs to the Lorentzian shape. It should not be applied unchanged to a semiconductor amplifier, whose gain spectrum is shaped by its energy bands and their filling.

\subsection*{(d) A Brillouin fibre amplifier}

In this amplifier, pump and signal travel in opposite directions through the fibre. The signal frequency is lower than the pump frequency by about 11 GHz. Their beat drives an acoustic wave, which scatters pump light into the signal. The acoustic wave is damped, so part (a) applies, with $\Delta\nu$ set by the acoustic decay.

Assume a narrow-line pump, a steady signal, and a polarization-maintaining fibre with both waves on the same axis. Let the pump enter at $z=0$ and the signal at $z=L$. With pump power $P_p$, signal power $P_s$ and loss coefficient $\alpha$,
\begin{align}
\frac{dP_p}{dz}&=-\alpha P_p-\gamma P_pP_s,\label{pump}\\
\frac{dP_s}{dz}&=\alpha P_s-\gamma P_pP_s,
\qquad \gamma=\frac{\gamma_0}{1+x^2}.\label{signal}
\end{align}
The signs in equation (\ref{signal}) follow from the signal's travel towards smaller $z$: loss makes its power larger at larger $z$, and gain does the opposite. The tiny difference between pump and signal photon energies is neglected. The coupling at line centre is the gain coefficient divided by the mode area:
\begin{equation}
\gamma_0=\frac{2.0\times10^{-11}\ \mathrm{m/W}}{80\times10^{-12}\ \mathrm{m^2}}
=0.25\ \mathrm{W^{-1}\,m^{-1}} .
\end{equation}

\paragraph{Pump power.}
For a weak signal, the last term of equation (\ref{pump}) is negligible and $P_p=P_0e^{-\alpha z}$. Dividing equation (\ref{signal}) by $P_s$ and integrating from 0 to $L$ gives
\begin{equation}
\ln\frac{P_s(L)}{P_s(0)}=\alpha L-\gamma P_0L_{\mathrm{eff}},
\qquad L_{\mathrm{eff}}=\frac{1-e^{-\alpha L}}{\alpha}.
\end{equation}
The signal leaves at $z=0$, so reversing the sign gives
\begin{equation}
\ln\frac{P_s(0)}{P_s(L)}=\gamma P_0L_{\mathrm{eff}}-\alpha L .
\end{equation}
With the pump off, the logarithm would be $-\alpha L$. The on-off gain, defined as output with the pump on divided by output with it off, therefore has exponent $\gamma P_0L_{\mathrm{eff}}$. This has the Lorentzian form assumed in part (b), and frequency-independent loss does not alter its width.

The loss coefficient is $\alpha=0.20(\ln10)/10=0.0461\ \mathrm{km^{-1}}$, and $L_{\mathrm{eff}}=1.911$ km. For 30 dB on-off gain,
\begin{equation}
P_0=\frac{\ln G_0}{\gamma_0L_{\mathrm{eff}}}
=\frac{6.9078}{0.25\times1911}\ \mathrm{W}
=14.5\ \mathrm{mW}.
\end{equation}

\paragraph{Bandwidth.}
Equation (\ref{result}) gives
\begin{equation}
B=0.33397\times30\ \mathrm{MHz}=10.0\ \mathrm{MHz}.
\end{equation}
The half-power points are 5.0 MHz on either side of the centre. Since $\nu=c/\lambda$, a small frequency interval $B$ corresponds to a wavelength interval $\lambda^2B/c=0.080$ pm. Numerical integration of equations (\ref{pump}) and (\ref{signal}), with a signal input of 1 fW, also gives $B/\Delta\nu=0.33397$.

\paragraph{Net gain.}
The passive loss is 0.40 dB, so 30 dB on-off gain is 29.6 dB net gain. If 30 dB net gain is required instead, the exponent must rise by $\alpha L=0.092$ to 7.000. Then
\begin{equation}
B=30\ \mathrm{MHz}\sqrt{\frac{0.6931}{7.000-0.6931}}=9.95\ \mathrm{MHz},
\end{equation}
a reduction of 0.7\%.

\paragraph{Pump depletion.}
Now keep the pump at 14.5 mW and retain the signal term in equation (\ref{pump}). For a 10 nW input, the output is 9.1 $\mu$W, the peak gain is 29.98 dB and the bandwidth is 10.04 MHz. The unsaturated result is adequate.

For a 1 $\mu$W input, the output is 686 $\mu$W, or 4.7\% of the pump input. The peak gain falls to 28.76 dB and the bandwidth rises to 11.3 MHz, 13\% above its unsaturated value. A modest loss of pump power noticeably lowers the gain because it acts in the exponent.

A rough estimate explains the broadening. Most of the power transfer takes place near the pump input, where the signal is strongest, so most of the fibre receives a pump reduced by nearly the full transferred power. For small depletion, the lost gain in decibels is therefore roughly proportional to the coupling $\gamma$ times the power transferred to the signal. Ignore the change in $\gamma$, which is only about 12\% between the centre and the half-power points. The lost gain is $30-28.76=1.24$ dB at the centre, and about half that, 0.62 dB, where the output is halved. For the actual gain to drop by 3.01 dB between these points, the unsaturated gain must drop by about $3.01+0.62=3.63$ dB. Thus
\begin{equation}
x^2\simeq\frac{30}{30-3.63}-1=0.138,\qquad
B\simeq0.371\times30\ \mathrm{MHz}=11.1\ \mathrm{MHz},
\end{equation}
close to the 11.3 MHz found from the coupled equations. Depletion flattens the top of the curve because the signal removes more pump power at line centre than at any other detuning.

\paragraph{Uneven temperature.}
Take a rough line shift of 1 MHz/K and a 5 K temperature range along the fibre. The local line centres then cover 5 MHz. If they are spread uniformly and weighted equally, the exponent is an average of displaced Lorentzians. At the same pump power, the peak gain becomes 29.73 dB and the bandwidth 10.3 MHz, an increase of 2.6\%. The displaced lines do not peak together, which lowers and broadens their average.

\paragraph{Thermal noise.}
The acoustic wave is thermally excited even without a signal. At temperature $T$ and acoustic frequency $\nu_a$, the mean phonon number per mode is
\begin{equation}
n=\frac{1}{e^{h\nu_a/k_BT}-1},
\end{equation}
or 568 at 11 GHz and 300 K. Let $N$ be the noise photon flux per unit bandwidth. Neglecting fibre loss and depletion, amplification and spontaneous scattering give
\begin{equation}
\frac{dN}{ds}=g(N+n+1).
\end{equation}
Because $n+1$ is constant, $N+n+1$ grows by the factor $G$. Starting from $N=0$, it follows that $N=(n+1)(G-1)$. Multiplying by the photon energy $h\nu$ and integrating over detuning,
\begin{equation}
P_{\mathrm{noise}}=h\nu(n+1)\int_{-\infty}^{\infty}[G(\delta)-1]\,d\delta
=0.86\ \mu\mathrm{W}.
\end{equation}
This is 9\% of the amplified 10 nW signal, so noise matters for detecting weak inputs. It barely affects the bandwidth: its power is less than a tenth of the 9.1 $\mu$W signal output that itself lowered the gain by only 0.02 dB.

\paragraph{Comparison with real amplifiers.}
A linewidth of a few tens of megahertz, a shift near 11 GHz and milliwatt pumping over kilometres are roughly typical of silica fibre near 1550 nm. The parameters here are rounded values, not data for a particular fibre. Real fibres depart from the assumption of one common line centre, and strong signals violate the unsaturated condition. For the cases above, these departures raise the 10.0 MHz bandwidth by 2.6\% and 13\%, respectively. Ordinary fibre does not keep the two polarizations aligned, so the pump power for 30 dB would differ. Equation (\ref{result}) still applies if the logarithm of the on-off gain keeps its Lorentzian shape and width. A signal split between polarizations with different gains does not satisfy this exactly, because its total gain is a sum of exponentials. The values used here are listed in the numerical output below.

\section*{Computed values}
\begin{verbatim}
Material linewidth: 30.0 MHz
Pump wavelength: 1550 nm
Acoustic frequency shift: 11.0 GHz
Brillouin gain coefficient: 2.0e-11 m/W
Mode area: 80 um2
Fibre length: 2.0 km
Fibre loss: 0.20 dB/km
Effective length: 1.911 km
Pump power for 30 dB on-off gain: 14.46 mW
Peak power gain: 1000 (dimensionless)
Peak exponent ln G0: 6.9078 (dimensionless)
ln 2: 0.6931 (dimensionless)
Exponent at half power: 6.2146 (dimensionless)
Fractional exponent drop: 0.1003 (dimensionless)
Half-power drop: 3.0103 dB
x squared at half power: 0.11154 (dimensionless)
Bandwidth / linewidth, formula: 0.33397 (dimensionless)
Propagated bandwidth ratio at 10 dB: 0.65626 (dimensionless)
Propagated bandwidth ratio at 20 dB: 0.42093 (dimensionless)
Propagated bandwidth ratio at 30 dB: 0.33397 (dimensionless)
Propagated bandwidth ratio at 40 dB: 0.28528 (dimensionless)
High-gain limit at 30 dB: 0.31677 (dimensionless)
Amplifier bandwidth: 10.019 MHz
Amplifier bandwidth in wavelength: 0.0803 pm
Half-power detuning: 5.010 MHz
Gain where coefficient is halved: 31.62 (dimensionless)
Passive fibre loss: 0.40 dB
Bandwidth if 30 dB is net gain: 9.946 MHz
Depletion case, signal input: 10 nW
  signal output: 9.09 uW
  on-off peak gain: 29.984 dB
  bandwidth: 10.036 MHz
Depletion case, signal input: 1000 nW
  signal output: 685.71 uW
  on-off peak gain: 28.761 dB
  bandwidth: 11.282 MHz
Temperature spread along fibre: 5.0 K
Line shift per kelvin: 1.0 MHz/K
Peak gain with temperature spread: 29.727 dB
Bandwidth with temperature spread: 10.284 MHz
Temperature for acoustic noise: 300 K
Thermal phonons per acoustic mode: 567.8 (dimensionless)
Amplified noise output estimate: 0.859 uW
\end{verbatim}
